**Alloy scattering at a MgZnO/ZnO interface: the sum over cation planes**

Dear colleague,

The alloy-limited mobility of your two-dimensional electrons rests on an integral of $\chi^4$ over the alloy. That integral replaces a sum over planes of cations. At a MgZnO/ZnO interface the electrons meet the alloy through a decaying tail, and there the replacement changes the rate at second order in the plane spacing. Here is the derivation, with the size of the change.

**Where the assumption enters**

Let the $c$ axis be normal to the interface, with ZnO at $z>0$ and the alloy at $z<0$. The electrons occupy the lowest subband, in states $\chi(z)e^{i\mathbf k\cdot\mathbf r}/\sqrt A$ with $\int\chi^2dz=1$, real $\chi$, area $A$ and one parabolic valley of mass $m$. Each alloy cation is Mg with probability $x$, independently of the others. The average alloy potential belongs to the barrier, and the deviation from it is modelled by contact terms,

$$U=\Delta\,\Omega_0\sum_i (c_i-x)\,\delta^3(\mathbf R-\mathbf R_i),$$

where $c_i=1$ for Mg and 0 for Zn, $\Omega_0$ is the volume per cation, and $\Delta$ is the difference of the two site potentials averaged over that volume.

For momentum transfer $\hbar\mathbf q$ the matrix element is

$$M=\frac{\Delta\Omega_0}{A}\sum_i(c_i-x)\,e^{-i\mathbf q\cdot\mathbf r_i}\chi^2(z_i).$$

Independent occupation removes the cross terms from the mean square, and $\langle(c_i-x)^2\rangle=x(1-x)$. The phases have modulus one, so $\mathbf q$ drops out:

$$\langle|M|^2\rangle=x(1-x)\frac{(\Delta\Omega_0)^2}{A^2}\sum_i\chi^4(z_i).$$

In wurtzite the cation planes are $d=c/2$ apart, and each cation occupies an area $\sqrt3a^2/2$ of its plane. Hence $\Omega_0=\sqrt3a^2c/4$, and

$$\sum_i\chi^4(z_i)=\frac{A}{\Omega_0}S,\qquad S=d\sum_j\chi^4(z_j),$$

where $j$ counts planes. The golden rule with the density of states $Am/(2\pi\hbar^2)$ per spin, spin being conserved, gives

$$\frac1\tau=\frac{m}{\hbar^3}\,x(1-x)\,\Omega_0\Delta^2\,S .$$

The transport weight $1-\cos\theta$ averages to one because the scattering is isotropic. The mobility is $\mu=e\tau/m$ with $e>0$.

The assumption comes now: $S$ is replaced by $I=\int_{\rm alloy}\chi^4dz$. For a flat barrier whose edge lies $V_b$ above the subband energy, the tail is

$$\chi^2=P_b\kappa_b e^{\kappa_bz},\qquad \kappa_b=\frac{2\sqrt{2mV_b}}{\hbar},$$

where $P_b$ is the probability of finding the electron in the alloy. The integral is then $I=P_b^2\kappa_b/2$.

**The first correction**

Put $z=0$ halfway between the last alloy plane and the first ZnO plane. Each alloy plane then sits in the middle of its own slab of thickness $d$, and the slabs fill $z<0$. With $f=\chi^4$, a Taylor expansion about the plane gives

$$\int_{\rm slab}f\,dz=d\,f(z_j)+\frac{d^3}{24}f''(z_j)+\dots$$

Summing over slabs turns the second term into an integral of $f''$, which leaves the slope at the edge:

$$S=I-\frac{d^2}{24}f'(0^-)+\dots$$

For the tail, $f'(0^-)=2\kappa_bf(0)$ and $I=f(0)/(2\kappa_b)$. With $u=\kappa_bd$,

$$\frac SI=1-\frac{u^2}{6}+\dots,\qquad \frac{u^2}{6}=\frac{mV_bc^2}{3\hbar^2}.$$

The leading correction lowers the scattering rate in proportion to the barrier height. The geometric series also sums in closed form:

$$\frac SI=2u\sum_{j=0}^{\infty}e^{-(2j+1)u}=\frac{u}{\sinh u}.$$

This ratio contains neither the electron energy nor $\mathbf q$. The rate therefore stays independent of energy, and the mobility is multiplied by $\sinh u/u$.

The edge slope also tells you when the $d^2$ term is absent. Suppose the alloy fills the channel itself, with hard walls halfway between planes. In a deep well of width $L$, where $I=3/(2L)$, $\chi^4$ has zero slope at both walls. In a Fang–Howard state, $\chi^2=(b^3/2)z^2e^{-bz}$ for $z>0$, where $I=3b/16$, the slope vanishes at the wall and at infinity. Neither case has a $d^2$ correction.

**Its size at your interface**

I take the compiled ZnO values $a=$ 3.25 Å and $c=$ 5.207 Å (room temperature, arXiv:1206.3780) and $m=$ 0.24 $m_e$ (Karazhanov 2005), and assume that they serve in the barrier too. The plane spacing is 0.260 nm. For an assumed $V_b$ of 0.3 eV, $\kappa_b$ is 2.75 nm⁻¹ and $u$ is 0.716. The table adds two other assumed barrier heights.

| $V_b$ (eV) | $u$ | Leading reduction of rate, $u^2/6$ (%) | Full reduction, $1-u/\sinh u$ (%) |
|---|---|---|---|
| 0.15 | 0.506 | 4.27 | 4.15 |
| 0.3 | 0.716 | 8.54 | 8.06 |
| 0.45 | 0.877 | 12.8 | 11.7 |

In all three rows the leading term overstates the reduction.

To see the change in a mobility, take $x=$ 0.2 and assume $\Delta=$ 1 eV and $P_b=$ 0.01. The integral gives 2.92 × 10⁶ cm²/(V s) and the plane sum gives 3.18 × 10⁶ cm²/(V s), an increase of 8.76%. These mobilities belong to the model. At fixed $V_b$, their ratio does not depend on $x$, $\Delta$ or $P_b$.

If you extract $\Delta$ from an alloy-limited mobility at fixed $x$, $P_b$ and $\kappa_b$, the formula fixes the product $\Delta^2S$. Using the plane sum instead of the integral multiplies the extracted $|\Delta|$ by $\sqrt{\sinh u/u}$, which raises it by 4.29% at the middle barrier height.

**What the halfway convention does**

The correction depends on where the envelope's interface lies relative to the planes. Keep $\chi$ fixed and place the last alloy plane at depth $d/2+\delta$ instead of $d/2$. Every term in the sum gains the same factor, so

$$\frac SI=\frac{u}{\sinh u}\,e^{-2\kappa_b\delta}.$$

An offset thus enters at first order, whereas the halfway position leaves a second-order correction. The two cancel when

$$\delta=-\frac{1}{2\kappa_b}\ln\frac{\sinh u}{u}.$$

At the middle barrier height this means moving the alloy planes 0.0153 nm towards the ZnO, less than a tenth of the plane spacing. The percentages in the table therefore hold for an interface halfway between planes. When you compare a fitted $\Delta$ with one from another model of the same interface, first check that both place the potential step at the same position relative to the cations.